# How oxygen pressure sets electron density in an acceptor-doped oxide: a numerical check

```python
"""
Result under test: with immobile acceptors A fixing doubly ionised oxygen
vacancies at V = A/2, the free-electron density in an oxide obeys
    n = sqrt(2 K / A) * P**(-1/4),   K = V n^2 sqrt(P).
P: oxygen partial pressure (Torr); densities: cm^-3; energies: eV.
mu: electron chemical potential measured from the conduction-band edge.
V2, V1, V0: vacancies of charge +2, +1, 0; p: holes.
Material parameters are rough round values in the regime of SrTiO3.
"""
import numpy as np
from scipy import constants as c
from scipy.integrate import solve_bvp
from scipy.optimize import brentq
from scipy.special import gammaln

kB = c.k / c.e
torr = c.atm / 760.0
T_anneal = 1200.0
kT = kB * T_anneal
acceptors = 1e19
lattice_nm = 0.39
sites = 3.0 / (lattice_nm * 1e-7)**3
mass_e = 4.0
mass_h = 4.0
gap_hot, gap_room = 2.5, 3.2
E_red = 5.6
bind_first, bind_second = 0.3, 0.1
acceptor_level = 0.3
permittivity = 70.0
P_ref = 1e-6

# Oxygen molecule: mass, bond length and vibrational quantum.
m_O2 = 32.0 * c.atomic_mass
bond = 0.121e-9
vib_quantum = 0.196
rot_B = c.hbar**2 / (2 * (m_O2 / 4) * bond**2) / c.e


def band_density(mass, T):
    return 2 * (mass * c.m_e * c.k * T / (2 * np.pi * c.hbar**2))**1.5 * 1e-6


def gas_P0():
    """Pressure scale in mu(O2) = kT ln(P/P0), in Torr."""
    wavelength = c.h / np.sqrt(2 * np.pi * m_O2 * c.k * T_anneal)
    q_int = 3 * kT / (2 * rot_B) / (1 - np.exp(-vib_quantum / kT))
    return c.k * T_anneal * q_int / wavelength**3 / torr


P0 = gas_P0()
Nc = band_density(mass_e, T_anneal)
Nv = band_density(mass_h, T_anneal)
K = sites * Nc**2 * np.sqrt(P0) * np.exp(-E_red / kT)
ni2 = Nc * Nv * np.exp(-gap_hot / kT)


def mu_O(P):
    return 0.5 * kT * np.log(P / P0)


def law(P, A=acceptors):
    return np.sqrt(2 * K / A) * P**(-0.25)


t_grid = np.linspace(0, 9, 181)


def fermi_density(N, eta):
    """Parabolic-band density with Fermi-Dirac occupation."""
    x = t_grid**2
    f = x / (np.exp(x - np.asarray(eta)[..., None]) + 1)
    return N * 4 / np.sqrt(np.pi) * f.sum(axis=-1) * (t_grid[1] - t_grid[0])


def species(mu, P, A=acceptors, b1=bind_first, b2=bind_second,
            T=T_anneal, gap=gap_hot, frozen=None):
    """Densities n, p, V2, V1, V0, ionised acceptors; frozen = total V."""
    th = kB * T
    n = fermi_density(band_density(mass_e, T), mu / th)
    p = fermi_density(band_density(mass_h, T), (-gap - mu) / th)
    r1 = 2 * np.exp((mu + b1) / th)
    r0 = np.exp((2 * mu + b1 + b2) / th)
    if frozen is None:
        w2 = np.exp(-(E_red + mu_O(P) + 2 * mu) / th)
        V2 = sites * w2 / (1 + w2 * (1 + r1 + r0))
    else:
        V2 = frozen / (1 + r1 + r0)
    ionised = A / (1 + 2 * np.exp(-(mu + gap - acceptor_level) / th))
    return n, p, V2, V2 * r1, V2 * r0, ionised


def charge(mu, P, **kw):
    n, p, V2, V1, V0, ionised = species(mu, P, **kw)
    return p + 2 * V2 + V1 - n - ionised


def equilibrium(P, **kw):
    gap = kw.get("gap", gap_hot)
    mu = brentq(lambda m: charge(m, P, **kw), -gap, 0.0,
                xtol=1e-14, rtol=1e-14)
    return mu, species(mu, P, **kw)


def slope(P, **kw):
    """Local exponent d ln n / d ln P by a central difference."""
    s = 1.05
    up, down = equilibrium(P * s, **kw)[1][0], equilibrium(P / s, **kw)[1][0]
    return np.log(up / down) / (2 * np.log(s))


# Explicit particle-in-a-box levels test both the gas and the band density.
def box_sum(mass, L):
    wavelength = c.h / np.sqrt(2 * np.pi * mass * c.k * T_anneal)
    j = np.arange(1, int(8 * L / wavelength) + 1)
    return np.exp(-c.h**2 * j**2 / (8 * mass * L**2 * c.k * T_anneal)).sum()


L_band = 1e-6
Nc_sum = 2 * (box_sum(mass_e * c.m_e, L_band) / L_band)**3 * 1e-6
assert abs(Nc_sum / Nc - 1) < 0.003  # finite-box surface correction

J = np.arange(1, 400, 2)  # odd rotations of the oxygen-16 ground state
rot_sum = ((2 * J + 1) * np.exp(-rot_B * J * (J + 1) / kT)).sum()
vib_sum = np.exp(-np.arange(200) * vib_quantum / kT).sum()


def log_Z1(L):
    return 3 * np.log(box_sum(m_O2, L)) + np.log(3 * rot_sum * vib_sum)


L_gas, molecules, h = 50e-9, 1000.0, 1e-3
dlnZ = log_Z1(L_gas * (1 + h)) - log_Z1(L_gas * (1 - h))
dvol = L_gas**3 * ((1 + h)**3 - (1 - h)**3)
P_gas = molecules * c.k * T_anneal * dlnZ / dvol / torr
mu_atom_sum = -0.5 * kT * (log_Z1(L_gas) - np.log(molecules))
assert abs(mu_atom_sum - mu_O(P_gas)) < 1e-4


# A finite crystal: sum over all vacancy numbers, electrons set by charge.
def counted_density(P):
    volume = 1e-12
    Ns, NA = sites * volume, acceptors * volume
    extra = np.arange(0, 100001)
    NV, Ne = NA / 2 + extra, 2.0 * extra
    logw = (gammaln(Ns + 1) - gammaln(NV + 1) - gammaln(Ns - NV + 1)
            + Ne * np.log(Nc * volume) - gammaln(Ne + 1)
            - NV * (E_red + mu_O(P)) / kT)
    w = np.exp(logw - logw.max())
    return (w * Ne).sum() / w.sum() / volume


n_count = counted_density(P_ref)
count_slope = np.log(counted_density(16 * P_ref)
                     / counted_density(P_ref / 16)) / np.log(256)
assert abs(n_count / law(P_ref) - 1) < 0.005
assert abs(count_slope + 0.25) < 0.001

# The fuller equilibrium tests the simple law across the useful range.
pressures = [1e-10, 1e-8, 1e-6, 1e-4, 1e-2, 1.0, 760.0]
table = []
for P in pressures:
    n, p = equilibrium(P)[1][:2]
    table.append((P, law(P), n, p, slope(P)))
    assert abs(n / law(P) - 1) < 0.04
    assert abs(table[-1][4] + 0.25) < 0.01

for P in [1e-17, 1e-12, P_ref, 760.0]:
    n, p, V2, V1, V0, ionised = equilibrium(P)[1]
    predicted = -0.5 * (2 * V2 + V1) / (4 * V2 + V1 + n + p)
    assert abs(slope(P) - predicted) < 0.003

ratio_A = (equilibrium(P_ref, A=4 * acceptors)[1][0]
           / equilibrium(P_ref)[1][0])
assert abs(ratio_A - 0.5) < 0.005
slope_undoped = slope(P_ref, A=0.0)
assert abs(slope_undoped + 1 / 6) < 0.002

# Negative binding removes bound electrons for the ideal crossover test.
P_cross = (K / acceptors**3)**2
unbound = dict(b1=-5.0, b2=-5.0)
slope_cross = slope(P_cross, **unbound)
n_cross = equilibrium(P_cross, **unbound)[1][0]
assert abs(slope_cross + 0.2) < 0.002
assert abs(n_cross / acceptors - 1) < 0.01

P_low = (2 * K / acceptors)**2 / (0.1 * acceptors)**4
P_high = (2 * K / acceptors)**2 * (0.1 * acceptors / ni2)**4
for P in (P_low, P_high):
    assert abs(equilibrium(P)[1][0] / law(P) - 1) < 0.08

# Screening: numerical charge response and a nonlinear Poisson solution.
mu_ref, (n, p, V2, V1, V0, ionised) = equilibrium(P_ref)
response = 4 * V2 + V1 + n + p
dmu = 1e-5
numeric = -(charge(mu_ref + dmu, P_ref)
            - charge(mu_ref - dmu, P_ref)) * kT / (2 * dmu)
assert abs(numeric / response - 1) < 0.005
debye = np.sqrt(permittivity * c.epsilon_0 * kT
                / (c.e * response * 1e6)) * 1e9
surface_V = 1e-4
half = 2.0  # half-thickness in Debye lengths
x = np.linspace(0, half, 41)
poisson = solve_bvp(
    lambda x, y: np.vstack((y[1], -charge(mu_ref + surface_V * y[0], P_ref)
                            * kT / (response * surface_V))),
    lambda a, b: np.array([a[0] - 1, b[1]]),
    x, np.vstack((np.exp(-x), -np.exp(-x))), tol=1e-6)
assert poisson.success
assert abs(poisson.sol(half)[0] * np.cosh(half) - 1) < 0.01

# Sizes of neglected effects at the reference pressure.
mode = 0.05
q_mode = np.exp(-np.arange(1000) * mode / kT).sum()
vibration_factor = q_mode**(-1.5)
coulomb = c.e / (8 * np.pi * c.epsilon_0 * permittivity * debye * 1e-9)
coulomb_factor = np.exp(3 * coulomb / kT)
pair_binding = 0.3
paired_ratio = (2 * acceptors * (lattice_nm * 1e-7)**3
                * np.exp(pair_binding / kT))
degeneracy = Nc * np.exp(mu_ref / kT) / n - 1

# Cooling retains the total vacancy density but lets electrons redistribute.
total_V = V2 + V1 + V0
cold = equilibrium(P_ref, T=300.0, gap=gap_room, frozen=total_V)[1]
stored = cold[0] + cold[3] + 2 * cold[4]
free_fraction = cold[0] / stored
assert free_fraction < 0.01

print(f"Anneal temperature: {T_anneal:.0f} K; kT = {kT:.5f} eV")
print(f"Acceptor density A: {acceptors:.3e} cm^-3")
print(f"Lattice constant: {lattice_nm:.2f} nm")
print(f"Oxygen-site density: {sites:.4e} cm^-3")
print(f"Band masses e, h: {mass_e:.1f}, {mass_h:.1f} electron masses")
print(f"Gap at 1200 K, 300 K: {gap_hot:.2f}, {gap_room:.2f} eV")
print(f"Reduction energy E: {E_red:.2f} eV")
print(f"Vacancy bindings: {bind_first:.2f}, {bind_second:.2f} eV")
print(f"Acceptor level above valence edge: {acceptor_level:.2f} eV")
print(f"Relative permittivity: {permittivity:.0f} (no unit)")
print(f"O2 mass: {m_O2/c.atomic_mass:.1f} u; bond: {bond*1e9:.3f} nm")
print(f"O2 vibrational quantum: {vib_quantum:.3f} eV")
print(f"O2 rotational constant: {rot_B:.4e} eV")
print(f"Gas pressure scale P0: {P0:.4e} Torr")
print(f"Band densities Nc, Nv: {Nc:.4e}, {Nv:.4e} cm^-3")
print(f"Reduction constant K: {K:.4e} cm^-9 Torr^(1/2)")
print(f"Intrinsic density: {np.sqrt(ni2):.4e} cm^-3")
print(f"Reference pressure: {P_ref:.1e} Torr")
print(f"Oxygen potential mu_O: {mu_O(P_ref):.4f} eV")
print(f"Electron potential mu: {mu_ref:.4f} eV")
print(f"V2 formation energy: {E_red+mu_O(P_ref)+2*mu_ref:.4f} eV")
print(f"Law n: {law(P_ref):.4e} cm^-3 = {law(P_ref)*1e6:.4e} m^-3")
print(f"Finite-crystal n: {n_count:.4e} cm^-3")
print(f"Finite-crystal exponent: {count_slope:.5f} (no unit)")
print(f"Full-model V2, V1: {V2:.4e}, {V1:.4e} cm^-3")
print("P/Torr; law n, full n, full p in cm^-3; exponent")
for P, simple, full, holes, exponent in table:
    print(f"{P:.1e}; {simple:.3e}, {full:.3e}, {holes:.3e}; {exponent:.4f}")
print(f"Density ratio for fourfold A: {ratio_A:.4f} (no unit)")
print(f"Undoped exponent: {slope_undoped:.4f} (no unit)")
print(f"Ideal crossover pressure: {P_cross:.3e} Torr")
print(f"Exponent at ideal crossover: {slope_cross:.4f} (no unit)")
print(f"Simple-law 10 percent window: {P_low:.3e} to {P_high:.3e} Torr")
print(f"Debye length: {debye:.3f} nm")
for thickness in (5.0, 100.0):
    remain = 1 / np.cosh(thickness / (2 * debye))
    print(f"Linear midfilm/surface potential, {thickness:.0f} nm: {remain:.3e}")
print(f"Lattice mode for estimate: {mode:.3f} eV")
print(f"Vibrational factor on n: {vibration_factor:.3f} (no unit)")
print(f"Coulomb factor on n: {coulomb_factor:.3f} (no unit)")
print(f"Pair binding for estimate: {pair_binding:.2f} eV")
print(f"Paired/free vacancy ratio: {paired_ratio:.4f} (no unit)")
print(f"Boltzmann excess in n: {degeneracy:.2e} (no unit)")
print(f"Site fraction vacant: {total_V/sites:.3e} (no unit)")
print(f"Frozen layer, free n at 300 K: {cold[0]:.3e} cm^-3")
print(f"Frozen layer, free fraction at 300 K: {free_fraction:.3e}")
print("done: every assertion held")
```

Running it gives:

```
Anneal temperature: 1200 K; kT = 0.10341 eV
Acceptor density A: 1.000e+19 cm^-3
Lattice constant: 0.39 nm
Oxygen-site density: 5.0574e+22 cm^-3
Band masses e, h: 4.0, 4.0 electron masses
Gap at 1200 K, 300 K: 2.50, 3.20 eV
Reduction energy E: 5.60 eV
Vacancy bindings: 0.30, 0.10 eV
Acceptor level above valence edge: 0.30 eV
Relative permittivity: 70 (no unit)
O2 mass: 32.0 u; bond: 0.121 nm
O2 vibrational quantum: 0.196 eV
O2 rotational constant: 1.7844e-04 eV
Gas pressure scale P0: 1.7977e+14 Torr
Band densities Nc, Nv: 1.6060e+21, 1.6060e+21 cm^-3
Reduction constant K: 5.2945e+48 cm^-9 Torr^(1/2)
Intrinsic density: 9.0361e+15 cm^-3
Reference pressure: 1.0e-06 Torr
Oxygen potential mu_O: -2.4114 eV
Electron potential mu: -1.1176 eV
V2 formation energy: 0.9533 eV
Law n: 3.2541e+16 cm^-3 = 3.2541e+22 m^-3
Finite-crystal n: 3.2486e+16 cm^-3
Finite-crystal exponent: -0.24956 (no unit)
Full-model V2, V1: 5.0129e+18, 3.6911e+15 cm^-3
P/Torr; law n, full n, full p in cm^-3; exponent
1.0e-10; 3.254e+17, 3.209e+17, 2.545e+14; -0.2466
1.0e-08; 1.029e+17, 1.024e+17, 7.971e+14; -0.2489
1.0e-06; 3.254e+16, 3.250e+16, 2.513e+15; -0.2496
1.0e-04; 1.029e+16, 1.029e+16, 7.935e+15; -0.2498
1.0e-02; 3.254e+15, 3.258e+15, 2.506e+16; -0.2496
1.0e+00; 1.029e+15, 1.034e+15, 7.897e+16; -0.2488
7.6e+02; 1.960e+14, 2.010e+14, 4.061e+17; -0.2436
Density ratio for fourfold A: 0.5006 (no unit)
Undoped exponent: -0.1666 (no unit)
Ideal crossover pressure: 2.803e-17 Torr
Exponent at ideal crossover: -0.1997 (no unit)
Simple-law 10 percent window: 1.121e-12 to 2.523e+04 Torr
Debye length: 4.462 nm
Linear midfilm/surface potential, 5 nm: 8.613e-01
Linear midfilm/surface potential, 100 nm: 2.721e-05
Lattice mode for estimate: 0.050 eV
Vibrational factor on n: 0.237 (no unit)
Coulomb factor on n: 1.069 (no unit)
Pair binding for estimate: 0.30 eV
Paired/free vacancy ratio: 0.0216 (no unit)
Boltzmann excess in n: 7.15e-06 (no unit)
Site fraction vacant: 9.919e-05 (no unit)
Frozen layer, free n at 300 K: 6.084e+12 cm^-3
Frozen layer, free fraction at 300 K: 1.838e-04
done: every assertion held
```
